# Why a Mean Squared Cosine of One Third Fixes No Tilt: a numerical check

```python
"""A mean cos^2(tilt) of 1/3 does not establish a common 54.7 degree tilt.

Result under test: a common tilt, isotropic axes, and a mixture of 1/3 upright
with 2/3 flat molecules all have c = <cos^2 theta> = 1/3 and, if azimuths are
averaged, identical one-photon dipole absorption per molecule for every
polarization.
They differ in q = <cos^4 theta>, which obeys c^2 <= q <= c.
theta: angle of molecular axis u from the surface normal z
alpha: grazing angle of the beam; P: in-plane polarized intensity fraction
R: absorption at alpha divided by absorption at normal incidence
The shadows and coverage scales are those of a model cylinder. A coverage scale
is the inverse mean shadow, not the density of a packed layer: tilted cylinders
can nest, so the coverages of densely packed layers can differ much less.
The cylinder does not represent cyclopentadienylindium, whose van der Waals
shape gives an excess in coverage scale of only 2-3 % for the upright-flat
mixture over the common tilt.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import linprog
from scipy.spatial import ConvexHull

# Model inputs
alpha = np.radians(20.0)
P = 0.90
ratio_error = 0.05
diameter, length = 0.65, 0.60       # nm, rough van der Waals cylinder
temperature = 300.0                 # K
stiffness = 0.40                    # eV/rad^2, polar libration
inertia = 2.3                       # u nm^2, rough
delta = 0.003                       # oxide refractive index is 1 - delta

magic = np.arccos(1 / np.sqrt(3))
nodes, gl_weights = np.polynomial.legendre.leggauss(200)
iso_theta = np.arccos((nodes + 1) / 2)
pictures = {
    "common": (np.array([magic]), np.array([1.0])),
    "isotropic": (iso_theta, gl_weights / 2),
    "upright-flat": (np.array([0.0, np.pi / 2]), np.array([1 / 3, 2 / 3])),
}


def vectors(theta, weight, azimuths=12):
    """Explicit axis vectors with equally spaced azimuths."""
    phi = 2 * np.pi * np.arange(azimuths) / azimuths
    t, f = np.meshgrid(theta, phi, indexing="ij")
    u = np.stack([np.sin(t) * np.cos(f), np.sin(t) * np.sin(f), np.cos(t)], -1)
    return u.reshape(-1, 3), np.repeat(weight / azimuths, azimuths)


def signal(u, weight, field, power=2):
    return weight @ (u @ np.asarray(field)) ** power


def direct_ratio(u, weight):
    """Absorption ratio from individual molecular dipoles."""
    def absorption(angle):
        p_field = [np.sin(angle), 0, np.cos(angle)]
        return (P * signal(u, weight, p_field)
                + (1 - P) * signal(u, weight, [0, 1, 0]))
    return absorption(alpha) / absorption(np.pi / 2)


def c_from_ratio(ratio):
    s = (ratio - 1) / (P * np.cos(alpha) ** 2)
    return (s + 1) / (s + 3)


def fourth_ratio(c, q):
    return q / (3 / 8 * (1 - 2 * c + q))


def shadow(theta):
    return (np.pi * diameter**2 / 4 * np.abs(np.cos(theta))
            + diameter * length * np.sin(theta))


def hull_shadow(theta):
    """Area of the convex hull of the projected cylinder rims."""
    a = 2 * np.pi * np.arange(720) / 720
    x = diameter / 2 * np.cos(a) * np.cos(theta)
    y = diameter / 2 * np.sin(a)
    shift = length / 2 * np.sin(theta)
    points = np.vstack([np.c_[x + shift, y], np.c_[x - shift, y]])
    return ConvexHull(points).volume


# The three pictures: second moments, absorption, fourth moments and shadows
expected_q = {"common": 1 / 9, "isotropic": 1 / 5, "upright-flat": 1 / 3}
expected_fourth = {"common": 2 / 3, "isotropic": 1.0, "upright-flat": 4 / 3}
results = {}
for name, (theta, weight) in pictures.items():
    u, w = vectors(theta, weight)
    tensor = np.einsum("i,ij,ik->jk", w, u, u)
    assert np.allclose(tensor, np.eye(3) / 3, atol=1e-12)
    u3, w3 = vectors(theta, weight, 3)
    tensor3 = np.einsum("i,ij,ik->jk", w3, u3, u3)
    assert np.allclose(tensor3, np.eye(3) / 3, atol=1e-12)
    ratio = direct_ratio(u, w)
    assert abs(ratio - 1) < 1e-12
    c = signal(u, w, [0, 0, 1])
    q = signal(u, w, [0, 0, 1], 4)
    assert abs(q - expected_q[name]) < 1e-12
    fourth = q / signal(u, w, [1, 0, 0], 4)
    assert abs(fourth - fourth_ratio(c, q)) < 1e-11
    assert abs(fourth - expected_fourth[name]) < 1e-11
    mean = weight @ theta
    spread = np.sqrt(max(weight @ (theta - mean) ** 2, 0))
    area = weight @ shadow(theta)
    area_hull = weight @ np.array([hull_shadow(t) for t in theta])
    # A 720-sided rim has a relative area deficit near 1e-5.
    assert abs(area - area_hull) < 2e-5
    results[name] = (c, q, ratio, fourth, mean, spread, area)

# Isotropy from its definition: random directions on a full sphere
rng = np.random.default_rng(7)
random_u = rng.normal(size=(400000, 3))
random_u /= np.linalg.norm(random_u, axis=1)[:, None]
assert abs(np.mean(random_u[:, 2] ** 2) - 1 / 3) < 0.003
assert abs(np.mean(random_u[:, 2] ** 4) - 1 / 5) < 0.003

# Ratio formula and its inversion away from the special value
for degrees in (25, 40, 70):
    angle = np.radians(degrees)
    u, w = vectors(np.array([angle]), np.array([1.0]))
    c = np.cos(angle) ** 2
    predicted = 1 + P * np.cos(alpha) ** 2 * (3 * c - 1) / (1 - c)
    assert abs(direct_ratio(u, w) - predicted) < 1e-10
    assert abs(c_from_ratio(direct_ratio(u, w)) - c) < 1e-12

# Another two-tilt mixture with the same absorption
pair = np.radians([30.0, 70.0])
c1, c2 = np.cos(pair) ** 2
pair_weight = (1 / 3 - c2) / (c1 - c2)
u, w = vectors(pair, np.array([pair_weight, 1 - pair_weight]))
pair_ratio = direct_ratio(u, w)
assert 0 < pair_weight < 1 and abs(pair_ratio - 1) < 1e-12

# Search all tilt distributions on a grid for the extremes of q at c = 1/3
x = np.linspace(0, 1, 301)
constraints = np.vstack([np.ones_like(x), x])
low = linprog(x**2, A_eq=constraints, b_eq=[1, 1 / 3], method="highs")
high = linprog(-x**2, A_eq=constraints, b_eq=[1, 1 / 3], method="highs")
assert low.success and high.success
q_min, q_max = low.fun, -high.fun
assert abs(q_min - 1 / 9) < 1e-7 and abs(q_max - 1 / 3) < 1e-7
assert abs(low.x[100] - 1) < 1e-6
assert abs(high.x[0] - 2 / 3) < 1e-6 and abs(high.x[-1] - 1 / 3) < 1e-6

# Aligned azimuths: equal diagonals, but different off-diagonal element
aligned = {}
for name in ("common", "upright-flat"):
    theta, weight = pictures[name]
    u, w = vectors(theta, weight, 1)
    aligned[name] = np.einsum("i,ij,ik->jk", w, u, u)
assert np.allclose(np.diag(aligned["common"]), np.diag(aligned["upright-flat"]))
assert aligned["common"][0, 2] > 0.4
assert abs(aligned["upright-flat"][0, 2]) < 1e-12

# Reflection at the oxide: fields just above the surface, for an illustrative
# real index without oxide absorption. Near the carbon K edge, a larger delta,
# absorption and the height of the molecule can raise the shift of the apparent
# tilt from about 0.2 deg to 0.4-0.8 deg.
index = 1 - delta


def surface_fields(angle):
    sine = np.sin(angle)
    root = np.sqrt(index**2 - np.cos(angle) ** 2)
    rp = (index**2 * sine - root) / (index**2 * sine + root)
    rs = (sine - root) / (sine + root)
    # Tangential electric and magnetic fields must be continuous.
    assert abs(sine * (1 - rp) - (1 + rp) * root / index**2) < 1e-12
    assert abs(sine * (1 - rs) - (1 + rs) * root) < 1e-12
    return [sine * (1 - rp), 0, np.cos(angle) * (1 + rp)], [0, 1 + rs, 0]


reflected = []
for theta, weight in pictures.values():
    u, w = vectors(theta, weight)
    values = []
    for angle in (alpha, np.pi / 2):
        p_field, s_field = surface_fields(angle)
        values.append(P * signal(u, w, p_field)
                      + (1 - P) * signal(u, w, s_field))
    reflected.append(values[0] / values[1])
assert np.ptp(reflected) < 1e-12
c_reflected = c_from_ratio(reflected[0])

# Libration confined to one vertical plane, with the common and upright-flat
# pictures readjusted to retain c = 1/3. With equal stiffness in both directions
# the central tilt would stay at 54.74 deg and the upright fraction at 1/3.
kT = const.k * temperature / const.e
sigma = np.sqrt(kT / stiffness)
damp2, damp4 = np.exp(-2 * sigma**2), np.exp(-8 * sigma**2)
center = 0.5 * np.arccos(-1 / (3 * damp2))
w_up = 0.5 * (1 - 1 / (3 * damp2))
z = np.linspace(-8, 8, 4001)
gauss = np.exp(-z**2 / 2)
gauss /= gauss.sum()
q_common = 3 / 8 - 1 / 6 + damp4 * np.cos(4 * center) / 8
q_mixture = 3 / 8 - 1 / 6 + damp4 / 8
wobbled = {
    "common": (center + sigma * z, gauss, q_common),
    "upright-flat": (np.r_[sigma * z, np.pi / 2 + sigma * z],
                     np.r_[w_up * gauss, (1 - w_up) * gauss], q_mixture),
}
wobble_fourth = {}
for name, (theta, weight, formula_q) in wobbled.items():
    u, w = vectors(theta, weight)
    assert abs(signal(u, w, [0, 0, 1]) - 1 / 3) < 1e-10
    assert abs(direct_ratio(u, w) - 1) < 1e-9
    assert abs(signal(u, w, [0, 0, 1], 4) - formula_q) < 1e-10
    wobble_fourth[name] = (signal(u, w, [0, 0, 1], 4)
                           / signal(u, w, [1, 0, 0], 4))
    assert abs(wobble_fourth[name] - fourth_ratio(1 / 3, formula_q)) < 1e-9
assert wobble_fourth["common"] < 1 < wobble_fourth["upright-flat"]

inertia_si = inertia * const.atomic_mass * 1e-18
omega = np.sqrt(stiffness * const.e / inertia_si)
quantum = const.hbar * omega / const.e
half = quantum / (2 * kT)
variance_change = half / np.tanh(half) - 1
assert 0 < variance_change < 0.01

# Output
print(f"Grazing angle: {np.degrees(alpha):.1f} deg")
print(f"In-plane polarized fraction P: {P:.2f}")
print(f"Cylinder diameter: {diameter:.2f} nm")
print(f"Cylinder length: {length:.2f} nm")
print(f"Common tilt for c=1/3: {np.degrees(magic):.2f} deg")
for name, (c, q, ratio, fourth, mean, spread, area) in results.items():
    print(f"[{name}] c={c:.4f}, q={q:.4f}, R={ratio:.4f} (no unit)")
    print(f"[{name}] variance of cos^2: {q-c*c:.4f} (no unit)")
    print(f"[{name}] fourth-order normal/in-plane: {fourth:.4f}")
    print(f"[{name}] tilt mean {np.degrees(mean):.1f} deg, "
          f"standard deviation {np.degrees(spread):.1f} deg")
    print(f"[{name}] mean shadow: {area:.3f} nm^2")
    print(f"[{name}] coverage scale: {1/area:.2f} nm^-2")
coverage_gain = results["common"][6] / results["upright-flat"][6] - 1
print(f"Upright-flat excess in coverage scale over common: {100*coverage_gain:.0f} %")
print(f"Fraction at 30 deg, rest at 70 deg: {pair_weight:.4f}")
print(f"R of that 30/70 deg mixture: {pair_ratio:.4f}")
print(f"Range of q at c=1/3: {q_min:.4f} to {q_max:.4f}")
for ratio in (1 - ratio_error, 1 + ratio_error):
    c = c_from_ratio(ratio)
    print(f"R={ratio:.2f}: c={c:.4f}, apparent tilt "
          f"{np.degrees(np.arccos(np.sqrt(c))):.2f} deg")
for name, matrix in aligned.items():
    print(f"Aligned {name}: Mxx={matrix[0,0]:.3f}, Myy={matrix[1,1]:.3f}, "
          f"Mzz={matrix[2,2]:.3f}, Mxz={matrix[0,2]:.3f}")
print(f"Oxide index decrement: {delta:.4f}")
print(f"With reflection: R={reflected[0]:.4f}, apparent c={c_reflected:.4f}")
print(f"With reflection, apparent tilt: "
      f"{np.degrees(np.arccos(np.sqrt(c_reflected))):.2f} deg")
print(f"Temperature: {temperature:.0f} K; kT: {1000*kT:.2f} meV")
print(f"Libration stiffness: {stiffness:.2f} eV/rad^2")
print(f"Libration rms angle: {np.degrees(sigma):.1f} deg")
print(f"Central tilt readjusted for one-plane libration: {np.degrees(center):.2f} deg")
print(f"Upright fraction readjusted for one-plane libration: {w_up:.4f}")
for name, value in wobble_fourth.items():
    print(f"Librating {name}, fourth-order ratio: {value:.3f}")
print(f"Moment of inertia: {inertia:.1f} u nm^2")
print(f"Libration quantum: {1000*quantum:.2f} meV")
print(f"Quantum change of libration variance: {100*variance_change:.2f} %")
print("PASS")
```

Printed output:

```
Grazing angle: 20.0 deg
In-plane polarized fraction P: 0.90
Cylinder diameter: 0.65 nm
Cylinder length: 0.60 nm
Common tilt for c=1/3: 54.74 deg
[common] c=0.3333, q=0.1111, R=1.0000 (no unit)
[common] variance of cos^2: -0.0000 (no unit)
[common] fourth-order normal/in-plane: 0.6667
[common] tilt mean 54.7 deg, standard deviation 0.0 deg
[common] mean shadow: 0.510 nm^2
[common] coverage scale: 1.96 nm^-2
[isotropic] c=0.3333, q=0.2000, R=1.0000 (no unit)
[isotropic] variance of cos^2: 0.0889 (no unit)
[isotropic] fourth-order normal/in-plane: 1.0000
[isotropic] tilt mean 57.3 deg, standard deviation 21.6 deg
[isotropic] mean shadow: 0.472 nm^2
[isotropic] coverage scale: 2.12 nm^-2
[upright-flat] c=0.3333, q=0.3333, R=1.0000 (no unit)
[upright-flat] variance of cos^2: 0.2222 (no unit)
[upright-flat] fourth-order normal/in-plane: 1.3333
[upright-flat] tilt mean 60.0 deg, standard deviation 42.4 deg
[upright-flat] mean shadow: 0.371 nm^2
[upright-flat] coverage scale: 2.70 nm^-2
Upright-flat excess in coverage scale over common: 38 %
Fraction at 30 deg, rest at 70 deg: 0.3418
R of that 30/70 deg mixture: 1.0000
Range of q at c=1/3: 0.1111 to 0.3333
R=0.95: c=0.3191, apparent tilt 55.61 deg
R=1.05: c=0.3470, apparent tilt 53.91 deg
Aligned common: Mxx=0.667, Myy=0.000, Mzz=0.333, Mxz=0.471
Aligned upright-flat: Mxx=0.667, Myy=0.000, Mzz=0.333, Mxz=0.000
Oxide index decrement: 0.0030
With reflection: R=1.0137, apparent c=0.3371
With reflection, apparent tilt: 54.50 deg
Temperature: 300 K; kT: 25.85 meV
Libration stiffness: 0.40 eV/rad^2
Libration rms angle: 14.6 deg
Central tilt readjusted for one-plane libration: 56.15 deg
Upright fraction readjusted for one-plane libration: 0.3103
Librating common, fourth-order ratio: 0.847
Librating upright-flat, fourth-order ratio: 1.224
Moment of inertia: 2.3 u nm^2
Libration quantum: 2.70 meV
Quantum change of libration variance: 0.09 %
PASS
```
